# When gallium droplets grow in plasma-assisted GaN epitaxy: verification in Python

```python
"""
Result under test: in metal-rich plasma-assisted GaN growth, large Ga droplets
grow if F_Ga > F_N + D_sat and shrink if F_Ga < F_N + D_sat.
F_Ga, F_N : arrival rates of Ga and active N (monolayers of GaN per second)
D_sat     : Ga desorption rate of a wetting layer coexisting with liquid Ga
Layer model: each surface site carries a column of n Ga atoms; P[n] is the
fraction of columns of height n; k[n-1] is the desorption rate of the top atom
of a column of height n. HOP and X are the rates of lateral hopping and of
exchange with droplets, both relative to desorption. V is the droplet content
in Ga atoms per site (its change counts; a large initial droplet is assumed).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

KB = const.k / const.e                       # eV/K
MASS = 69.723 * const.atomic_mass            # kg, Ga atom
TORR = const.torr                            # Pa
A_LAT, C_LAT = 3.19, 5.19                    # angstrom, rough GaN lattice
SITES = 2 / (np.sqrt(3) * (A_LAT * 1e-10)**2)   # sites per m^2
NM_MIN = 0.1 * C_LAT / 2 * 60                # nm/min per (ML/s)
P_REF, T_REF, H_VAP = 4e-6, 1000.0, 2.8      # Torr, K, eV (rough, liquid Ga)
BIND = (-0.40, -0.25, 0.20)                  # eV, top atom relative to liquid
NMAX, HOP = 16, 1e5


def vapour_pressure(T):
    return P_REF * np.exp(-H_VAP / KB * (1 / T - 1 / T_REF))


def d_sat(T):
    p = vapour_pressure(T) * TORR
    return p / np.sqrt(2 * np.pi * MASS * const.k * T) / SITES


def energies(nmax):
    return np.array(list(BIND) + [BIND[-1]] * (nmax - len(BIND)))


def isotherm(z, T, nmax=NMAX):
    """Equilibrium column distribution at activity z = D/D_sat."""
    logs = np.arange(nmax + 1) * np.log(z)
    logs[1:] -= np.cumsum(energies(nmax)) / (KB * T)
    P = np.exp(logs - logs.max())
    return P / P.sum()


def mean_height(P):
    return np.arange(len(P)) @ P


def evolve(f_ga, f_n, T, X, times, event=None):
    """Integrate the driven layer, initially bare, with droplet exchange X."""
    liquid = d_sat(T)
    k = liquid * np.exp(energies(NMAX) / (KB * T))

    def rhs(t, y):
        P = y[:-1]
        desorbed = k @ P[1:]
        up = f_ga + HOP * desorbed + X * liquid
        flow = up * P[:-1] - (k * (1 + HOP + X) + f_n) * P[1:]
        dy = np.zeros_like(y)
        dy[:-2] -= flow
        dy[1:-1] += flow
        dy[-1] = X * (desorbed - liquid)
        return dy

    def saturated(t, y):
        return k @ y[1:-1] - liquid
    saturated.terminal = True
    saturated.direction = 1
    y0 = np.zeros(NMAX + 2)
    y0[0] = 1.0
    sol = solve_ivp(rhs, (0, times[-1]), y0, method="LSODA", t_eval=times,
                    rtol=1e-8, atol=1e-11,
                    events=saturated if event else None)
    assert sol.success
    return sol, k


def droplet_rate(f_ga, f_n, T, X):
    sol, _ = evolve(f_ga, f_n, T, X, [200.0, 400.0])
    return (sol.y[-1, 1] - sol.y[-1, 0]) / 200.0


T = 980.0
KT = KB * T
F_N = 6.0 / NM_MIN
LOW, HIGH = 8.5 / NM_MIN, 11.0 / NM_MIN
DS = d_sat(T)
THRESH = F_N + DS

# Maxwell gas: one-sided flux by quadrature over velocity
pressure = vapour_pressure(T) * TORR
vth = np.sqrt(const.k * T / MASS)
density = pressure / (const.k * T)
integral = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(density * vth * integral / SITES / DS - 1) < 1e-7

# Apparent activation energy from a finite difference
dT = 0.5
slope = -(np.log(d_sat(T + dT)) - np.log(d_sat(T - dT))) / (
    1 / (KB * (T + dT)) - 1 / (KB * (T - dT)))
assert abs(slope - (H_VAP - KT / 2)) < 1e-4

# Desorption from kinetics against chemical potential from counting states
Z = isotherm(1.0, T)
for _ in range(8):
    Z = np.convolve(Z, Z)
M = 256
N = np.arange(380, 700)
log_activity = np.log(Z[N]) - np.log(Z[N + 1])
k_top = DS * np.exp(energies(NMAX) / KT)
heights, worst_mu = [], 0.0
for ratio in (0.2, 0.6, 1.0, 2.0, 4.0):
    W = np.zeros((NMAX + 1, NMAX + 1))
    for n in range(NMAX):
        W[n + 1, n] += ratio * DS
        W[n, n] -= ratio * DS
        W[n, n + 1] += k_top[n]
        W[n + 1, n + 1] -= k_top[n]
    W[-1, :] = 1.0
    rhs_vec = np.zeros(NMAX + 1)
    rhs_vec[-1] = 1.0
    P = np.linalg.solve(W, rhs_vec)
    theta = mean_height(P)
    heights.append(theta)
    from_states = np.exp(np.interp(M * theta, N + 0.5, log_activity))
    worst_mu = max(worst_mu, abs((k_top @ P[1:]) / DS / from_states - 1))
# finite number of columns (256) leaves an error of order one percent
assert worst_mu < 0.02
assert np.all(np.diff(heights) > 0)

# Threshold located from the driven equations, two different conditions
found = []
for temp, f_n in ((T, F_N), (1010.0, 3.0 / NM_MIN)):
    expected = f_n + d_sat(temp)
    root = brentq(lambda f: droplet_rate(f, f_n, temp, 5.0),
                  0.8 * expected, 1.3 * expected, xtol=1e-6)
    found.append(root)
    # bare columns lose a small part of the nitrogen
    assert abs(root / expected - 1) < 2e-3

# Droplet growth and shrinkage for weak and strong exchange
for X in (5.0, 200.0):
    for flux in (LOW, HIGH):
        expected = X / (1 + X) * (flux - THRESH)
        assert abs(droplet_rate(flux, F_N, T, X) - expected) < 0.01 * abs(expected)
rate_low = droplet_rate(LOW, F_N, T, 200.0)
rate_high = droplet_rate(HIGH, F_N, T, 200.0)

# Layers without droplets: stable below threshold, metastable above it
cover = []
for flux in (LOW, HIGH):
    sol, k = evolve(flux, F_N, T, 0.0, [400.0])
    P = sol.y[:-1, -1]
    assert abs((k @ P[1:]) / (flux - F_N) - 1) < 0.01
    assert abs(mean_height(P) - mean_height(isotherm((flux - F_N) / DS, T))) < 0.01
    cover.append(mean_height(P))

# Time to saturate an initially bare surface
sol, _ = evolve(HIGH, F_N, T, 0.0, [400.0], event=True)
t_fill = sol.t_events[0][0]
logz = np.linspace(np.log(1e-7), 0, 4001)
integrand = []
for lz in logz:
    P = isotherm(np.exp(lz), T)
    n = np.arange(NMAX + 1)
    variance = (n * n) @ P - (n @ P)**2
    integrand.append(variance / (HIGH - F_N * (1 - P[0]) - np.exp(lz) * DS))
integrand = np.array(integrand)
t_quad = np.sum((integrand[1:] + integrand[:-1]) / 2 * np.diff(logz))
assert abs(t_quad / t_fill - 1) < 0.02

# Uniform layer has finite thickness only below the third-layer rate
z_limit = np.exp(BIND[-1] / KT)
thick = [[mean_height(isotherm(s * z_limit, T, nm)) for nm in (200, 400)]
         for s in (0.9, 1.1)]
assert abs(thick[0][1] - thick[0][0]) < 1e-4
assert thick[1][1] > 1.8 * thick[1][0]

# Temperature above which droplets of negligible area shrink at the high flux
T_clear = brentq(lambda t: d_sat(t) - (HIGH - F_N), 900, 1100)
assert droplet_rate(HIGH, F_N, T_clear - 3, 5.0) > 0
assert droplet_rate(HIGH, F_N, T_clear + 3, 5.0) < 0

# Droplet nucleation: spherical cap on the wetting layer
GAMMA, VOL = 0.044, 20.0                     # eV/angstrom^2, angstrom^3 (rough)
BARRIER_KT = 40.0


def shape(angle):
    c = np.cos(np.radians(angle))
    return (2 + c) * (1 - c)**2 / 4


def barrier(S, angle):
    return 16 * np.pi * GAMMA**3 * VOL**2 * shape(angle) / (3 * (KT * np.log(S))**2)


def barrier_numeric(S, angle):
    c = np.cos(np.radians(angle))
    unit_volume = quad(lambda h: np.pi * (1 - h * h), c, 1)[0]
    unit_area = quad(lambda a: 2 * np.pi * np.sin(a), 0, np.radians(angle))[0]
    unit_base = np.pi * np.sin(np.radians(angle))**2

    def cost(r):
        return (GAMMA * r**2 * (unit_area - c * unit_base)
                - r**3 * unit_volume / VOL * KT * np.log(S))
    best = minimize_scalar(lambda r: -cost(r), bounds=(0.1, 400),
                           method="bounded", options={"xatol": 1e-7})
    return -best.fun, best.x, unit_volume, unit_base


S_HIGH = (HIGH - F_N) / DS
r_star = 2 * GAMMA * VOL / (KT * np.log(S_HIGH))
nucleation = {}
for angle in (50.0, 20.0):
    value, radius, _, _ = barrier_numeric(S_HIGH, angle)
    assert abs(value / barrier(S_HIGH, angle) - 1) < 1e-6
    assert abs(radius / r_star - 1) < 1e-4
    S_need = np.exp(np.sqrt(16 * np.pi * GAMMA**3 * VOL**2 * shape(angle)
                            / (3 * BARRIER_KT * KT)) / KT)
    assert abs(barrier_numeric(S_need, angle)[0] / (BARRIER_KT * KT) - 1) < 1e-6
    nucleation[angle] = (value, S_need, (F_N + S_need * DS) * NM_MIN)

# Droplets after ten minutes, one per square micrometre
sol, _ = evolve(HIGH, F_N, T, 200.0, [600.0])
content = sol.y[-1, -1]
film_nm = content * SITES * VOL * 1e-30 * 1e9
_, _, cap_volume, cap_base = barrier_numeric(S_HIGH, 50.0)
drop_radius = (film_nm * 1e6 / cap_volume)**(1 / 3)
covered = cap_base * drop_radius**2 / 1e6
extra_area = 2 / (1 + np.cos(np.radians(50.0))) - 1

# Sizes of neglected effects
DEC_REF, DEC_T, DEC_E = 17.0, 1120.0, 3.6    # nm/min, K, eV (rough, vacuum)
decomposition = DEC_REF * np.exp(-DEC_E / KB * (1 / T - 1 / DEC_T))
curvature = DS * NM_MIN * np.expm1(2 * GAMMA * VOL / KT / 500.0)


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"Input Ga vapour pressure at {T_REF:.0f} K: {P_REF:.1e} Torr")
show("Input evaporation enthalpy", H_VAP, "eV", 1)
show("Input substrate temperature", T, "K", 0)
print(f"Input GaN lattice a, c: {A_LAT:.2f}, {C_LAT:.2f} angstrom")
print("Input top-atom energies, layers 1, 2, 3+:", *BIND, "eV")
print(f"Input hopping/desorption ratio: {HOP:.0e}")
show("Active N flux", F_N * NM_MIN, "nm/min", 2)
show("Thermal energy", KT, "eV", 4)
print(f"Ga vapour pressure at substrate: {vapour_pressure(T):.2e} Torr")
show("1 ML/s of GaN equals", NM_MIN, "nm/min", 2)
show("Saturated desorption", DS * NM_MIN, "nm/min")
show("Saturated desorption, converted", DS, "ML/s", 4)
show("Apparent activation energy", slope, "eV")
show("Threshold Ga flux, formula", THRESH * NM_MIN, "nm/min")
show("Threshold Ga flux, integrated model", found[0] * NM_MIN, "nm/min")
show("Second case (1010 K, N 3 nm/min), formula",
     3.0 + d_sat(1010.0) * NM_MIN, "nm/min")
show("Second case, integrated model", found[1] * NM_MIN, "nm/min")
show("Largest kinetics/state-count mismatch", 100 * worst_mu, "%", 2)
show("Saturated layer coverage", heights[2], "Ga per site")
show("Bare fraction at saturation", 100 * isotherm(1.0, T)[0], "%")
show("Low Ga flux", LOW * NM_MIN, "nm/min", 1)
show("Coverage at low flux", cover[0], "Ga per site")
show("Large-droplet change at low flux", rate_low * NM_MIN, "nm/min")
show("High Ga flux", HIGH * NM_MIN, "nm/min", 1)
show("Metastable coverage at high flux", cover[1], "Ga per site")
show("Large-droplet change at high flux", rate_high * NM_MIN, "nm/min")
show("Layer filling time, integrated model", t_fill, "s", 2)
show("Layer filling time, quadrature", t_quad, "s", 2)
show("Droplets of negligible area shrink above, at high flux", T_clear, "K", 1)
show("Droplet content after 10 min if no N is blocked", content, "Ga per site", 1)
show("Same as uniform liquid film", film_nm, "nm", 2)
show("Sphere radius, 1 droplet/um2, 50 deg", drop_radius, "nm", 0)
show("Area covered by droplets", 100 * covered, "%", 1)
show("Threshold change for +10 K", (d_sat(T + 10) - DS) * NM_MIN, "nm/min", 2)
show("Threshold change for -10 K", (d_sat(T - 10) - DS) * NM_MIN, "nm/min", 2)
show("Threshold change for 30% in pressure", 0.3 * DS * NM_MIN, "nm/min", 2)
print(f"Input decomposition: {DEC_REF:.0f} nm/min at {DEC_T:.0f} K, {DEC_E} eV")
show("Threshold lowering by decomposition", decomposition, "nm/min", 3)
show("Threshold rise, all droplets of radius 50 nm", curvature, "nm/min", 3)
show("N blocked at the droplet coverage above", covered * F_N * NM_MIN, "nm/min", 2)
show("Extra evaporation from cap area", covered * extra_area * DS * NM_MIN,
     "nm/min", 3)
print(f"Input surface energy, atomic volume: {GAMMA} eV/A^2, {VOL:.0f} A^3")
show("Supersaturation at high flux", S_HIGH, "(ratio)")
show("Critical radius at high flux", r_star / 10, "nm", 2)
for angle, (value, S_need, flux) in nucleation.items():
    show(f"Barrier at high flux, {angle:.0f} deg", value, "eV", 2)
    show(f"Ratio for {BARRIER_KT:.0f} kT barrier, {angle:.0f} deg", S_need, "", 2)
    show(f"Ga flux for that barrier, {angle:.0f} deg", flux, "nm/min", 2)
show("Metastable-layer limit, Ga flux", (F_N + z_limit * DS) * NM_MIN,
     "nm/min", 1)
print("success")
```

It prints:

```
Input Ga vapour pressure at 1000 K: 4.0e-06 Torr
Input evaporation enthalpy: 2.8 eV
Input substrate temperature: 980 K
Input GaN lattice a, c: 3.19, 5.19 angstrom
Input top-atom energies, layers 1, 2, 3+: -0.4 -0.25 0.2 eV
Input hopping/desorption ratio: 1e+05
Active N flux: 6.00 nm/min
Thermal energy: 0.0844 eV
Ga vapour pressure at substrate: 2.06e-06 Torr
1 ML/s of GaN equals: 15.57 nm/min
Saturated desorption: 3.800 nm/min
Saturated desorption, converted: 0.2441 ML/s
Apparent activation energy: 2.758 eV
Threshold Ga flux, formula: 9.800 nm/min
Threshold Ga flux, integrated model: 9.798 nm/min
Second case (1010 K, N 3 nm/min), formula: 13.022 nm/min
Second case, integrated model: 13.021 nm/min
Largest kinetics/state-count mismatch: 0.80 %
Saturated layer coverage: 2.053 Ga per site
Bare fraction at saturation: 0.039 %
Low Ga flux: 8.5 nm/min
Coverage at low flux: 1.991 Ga per site
Large-droplet change at low flux: -1.291 nm/min
High Ga flux: 11.0 nm/min
Metastable coverage at high flux: 2.102 Ga per site
Large-droplet change at high flux: 1.196 nm/min
Layer filling time, integrated model: 5.67 s
Layer filling time, quadrature: 5.67 s
Droplets of negligible area shrink above, at high flux: 988.3 K
Droplet content after 10 min if no N is blocked: 44.1 Ga per site
Same as uniform liquid film: 10.00 nm
Sphere radius, 1 droplet/um2, 50 deg: 305 nm
Area covered by droplets: 17.1 %
Threshold change for +10 K: 1.48 nm/min
Threshold change for -10 K: -1.09 nm/min
Threshold change for 30% in pressure: 1.14 nm/min
Input decomposition: 17 nm/min at 1120 K, 3.6 eV
Threshold lowering by decomposition: 0.082 nm/min
Threshold rise, all droplets of radius 50 nm: 0.162 nm/min
N blocked at the droplet coverage above: 1.03 nm/min
Extra evaporation from cap area: 0.142 nm/min
Input surface energy, atomic volume: 0.044 eV/A^2, 20 A^3
Supersaturation at high flux: 1.316 (ratio)
Critical radius at high flux: 7.60 nm
Barrier at high flux, 50 deg: 89.66 eV
Ratio for 40 kT barrier, 50 deg: 4.11 
Ga flux for that barrier, 50 deg: 21.62 nm/min
Barrier at high flux, 20 deg: 2.84 eV
Ratio for 40 kT barrier, 20 deg: 1.29 
Ga flux for that barrier, 20 deg: 10.89 nm/min
Metastable-layer limit, Ga flux: 46.6 nm/min
success
```
